# Lattice misfit of gallium nitride on c-plane sapphire: verification in Python

```python
"""
GaN on c-plane sapphire, film rotated by 30 degrees.
Result under test: the sapphire cation sites, projected along c, form a
triangular lattice of spacing s = a/sqrt(3) turned 30 degrees from the cell
edge, so the misfit is f = (g - s)/s, near 16 percent, and a film forced into
one-to-one registry has the isotropic strain e = -f/(1+f).
a: sapphire lattice constant, g: GaN lattice constant, both in nm.
"""
import numpy as np
from scipy import constants as const

a = 0.4758
g = 0.3189
z_al = 0.352        # rough cation height coordinate in corundum
x_o = 0.306         # rough oxygen coordinate in corundum

hexagonal = np.array([[1.0, -0.5], [0.0, np.sqrt(3) / 2]])  # columns
sapphire_cell = a * hexagonal


def neighbour_vectors(points):
    """Shortest in-plane separations of a periodic set of points."""
    found = []
    for p in points:
        for q in points:
            for i in range(-2, 3):
                for j in range(-2, 3):
                    v = sapphire_cell @ (q - p + np.array([i, j]))
                    if np.linalg.norm(v) > 1e-6:
                        found.append(v)
    found = np.array(found)
    lengths = np.linalg.norm(found, axis=1)
    return lengths.min(), found[lengths < lengths.min() + 1e-7]


# Cation positions generated from the rhombohedral symmetry of corundum
centring = np.array([[0, 0, 0], [2/3, 1/3, 1/3], [1/3, 2/3, 2/3]])
heights = [z_al, -z_al, 0.5 + z_al, 0.5 - z_al]
cations = np.array([(c + [0, 0, h]) % 1.0 for c in centring for h in heights])
_, first = np.unique(np.round(cations[:, :2], 6), axis=0, return_index=True)
columns = cations[first, :2]
spacing, vectors = neighbour_vectors(columns)
angles = np.degrees(np.arctan2(vectors[:, 1], vectors[:, 0]))
row_angle = np.mean(angles % 60.0)
s = a / np.sqrt(3)
assert len(columns) == 3
assert abs(spacing - s) < 1e-9
assert np.allclose(angles % 60.0, 30.0, atol=1e-5)

# One cation layer lies between two neighbouring oxygen planes
in_layer = (cations[:, 2] > 1/4) & (cations[:, 2] < 5/12)
layer = cations[in_layer, :2]
filled = len(layer) / len(columns)
assert len(layer) == 2
assert abs(neighbour_vectors(layer)[0] - s) < 1e-9


def oxygen_plane(x):
    return np.array([[x, 0.0], [0.0, x], [-x, -x]])


ideal_oxygen = neighbour_vectors(oxygen_plane(1/3))[0]
real_oxygen = neighbour_vectors(oxygen_plane(x_o))[0]
oxygen_shift = np.linalg.norm(sapphire_cell @ np.array([1/3 - x_o, 0]))
assert abs(ideal_oxygen - s) < 1e-9
assert real_oxygen < s

# Misfit, and strain from the deformation matrix of the rotated film
f = (g - s) / s
e = -f / (1 + f)
v1 = vectors[np.argmin(abs(angles - 30))]
v2 = vectors[np.argmin(abs(angles - 150))]
site_cell = np.column_stack([v1, v2])
t = np.radians(30)
rotation = np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
film_cell = g * rotation @ hexagonal
deformation = site_cell @ np.linalg.inv(film_cell)
assert np.allclose(deformation - np.eye(2), e * np.eye(2), atol=1e-7)
assert 0.155 < f < 0.165
naive_misfit = g / a - 1
unrotated_strain = a / g - 1

# Registry repeat: count how often the row offset wraps round
L = g * s / (g - s)
atoms = 100000
offset = (np.arange(atoms + 1) * g) % spacing
wraps = np.count_nonzero(np.diff(offset) < 0)
counted_L = atoms * g / wraps
assert abs(counted_L / L - 1) < 2 / wraps

# Near coincidences p film spacings : q site spacings, p up to 8
pairs = [(abs(q * s / (p * g) - 1), p, q)
         for p in range(1, 9) for q in range(1, 12)]
_, p_best, q_best = min(pairs)
residual = q_best * s / (p_best * g) - 1
assert (p_best, q_best) == (6, 7)
steps = np.linalg.solve(sapphire_cell, q_best * v1)
assert not np.allclose(steps, np.round(steps), atol=1e-4)
locked_film = site_cell * q_best / p_best
for edge in sapphire_cell.T:
    count = np.linalg.solve(locked_film, q_best * edge)
    assert np.allclose(count, np.round(count), atol=1e-4)
common_edge = q_best * a
unrotated_residual = 2 * a / (3 * g) - 1

# Neglected effects, with rough typical inputs
alpha_film, alpha_sub = 5.6e-6, 7.5e-6     # 1/K
T_room, T_growth = 300.0, 1300.0           # K
modulus = 450.0                            # GPa, biaxial
bilayer = 0.26                             # nm
dT = T_growth - T_room
g_hot, s_hot = g * (1 + alpha_film * dT), s * (1 + alpha_sub * dT)
f_hot = g_hot / s_hot - 1
cooling_strain = (s / s_hot) / (g / g_hot) - 1
assert abs(cooling_strain + (alpha_sub - alpha_film) * dT) < 5e-5
cooling_stress = modulus * cooling_strain
coherent_stress = modulus * e
pair_area = abs(np.linalg.det(film_cell))
pair_energy = (modulus * 1e9 * e**2 * bilayer * pair_area * 1e-27 / const.e)
kT = const.k * T_growth / const.e
green_strain = 0.5 * ((deformation.T @ deformation)[0, 0] - 1)
finite_correction = abs(green_strain / e - 1)
assert pair_energy > 5 * kT
assert abs(cooling_strain) < 0.05 * abs(e)

print(f"sapphire lattice constant a = {a:.4f} nm")
print(f"GaN lattice constant g = {g:.4f} nm")
print(f"site spacing found by search = {spacing:.5f} nm")
print(f"a/sqrt(3) = {s:.5f} nm")
print(f"site row angle from cell edge = {row_angle:.2f} degrees")
print(f"filled fraction of sites in one cation layer = {filled:.4f}")
print(f"length difference g - s = {g - s:.5f} nm")
print(f"misfit f relative to substrate = {100*f:.2f} percent")
print(f"one-to-one film strain e = {100*e:.2f} percent")
print(f"naive misfit g/a - 1 = {100*naive_misfit:.2f} percent")
print(f"unrotated one-to-one strain = {100*unrotated_strain:.2f} percent")
print(f"registry repeat L, formula = {L:.4f} nm")
print(f"registry repeat L, counted = {counted_L:.4f} nm")
print(f"film spacings per repeat = {L/g:.3f}")
print(f"site spacings per repeat = {L/s:.3f}")
print(f"best near coincidence = {p_best} film : {q_best} site spacings")
print(f"length of {p_best} film spacings = {p_best*g:.4f} nm")
print(f"length of {q_best} site spacings = {q_best*s:.4f} nm")
print(f"film strain to lock it = {100*residual:.2f} percent")
print(f"edge of full common cell = {common_edge:.4f} nm")
print(f"unrotated 3:2 locking strain = {100*unrotated_residual:.2f} percent")
print(f"rough oxygen coordinate x = {x_o:.3f}")
print(f"oxygen shift from ideal site = {oxygen_shift:.4f} nm")
print(f"shortest in-plane O-O distance = {real_oxygen:.4f} nm")
print(f"rough GaN thermal expansion = {alpha_film:.1e} 1/K")
print(f"rough sapphire thermal expansion = {alpha_sub:.1e} 1/K")
print(f"room and growth temperature = {T_room:.0f}, {T_growth:.0f} K")
print(f"misfit at growth temperature = {100*f_hot:.2f} percent")
print(f"strain left by cooling = {100*cooling_strain:.3f} percent")
print(f"rough biaxial modulus = {modulus:.0f} GPa")
print(f"stress left by cooling = {cooling_stress:.2f} GPa")
print(f"linear stress of one-to-one film = {coherent_stress:.1f} GPa")
print(f"rough GaN bilayer thickness = {bilayer:.2f} nm")
print(f"area per Ga-N pair = {pair_area:.4f} nm^2")
print(f"linear strain energy per Ga-N pair = {pair_energy:.2f} eV")
print(f"thermal energy kT at growth = {kT:.3f} eV")
print(f"finite-strain correction to e = {100*finite_correction:.1f} percent")
print("all tests passed")
```

Running it gives:

```
sapphire lattice constant a = 0.4758 nm
GaN lattice constant g = 0.3189 nm
site spacing found by search = 0.27470 nm
a/sqrt(3) = 0.27470 nm
site row angle from cell edge = 30.00 degrees
filled fraction of sites in one cation layer = 0.6667
length difference g - s = 0.04420 nm
misfit f relative to substrate = 16.09 percent
one-to-one film strain e = -13.86 percent
naive misfit g/a - 1 = -32.98 percent
unrotated one-to-one strain = 49.20 percent
registry repeat L, formula = 1.9821 nm
registry repeat L, counted = 1.9822 nm
film spacings per repeat = 6.215
site spacings per repeat = 7.215
best near coincidence = 6 film : 7 site spacings
length of 6 film spacings = 1.9134 nm
length of 7 site spacings = 1.9229 nm
film strain to lock it = 0.50 percent
edge of full common cell = 3.3306 nm
unrotated 3:2 locking strain = -0.53 percent
rough oxygen coordinate x = 0.306
oxygen shift from ideal site = 0.0130 nm
shortest in-plane O-O distance = 0.2522 nm
rough GaN thermal expansion = 5.6e-06 1/K
rough sapphire thermal expansion = 7.5e-06 1/K
room and growth temperature = 300, 1300 K
misfit at growth temperature = 15.87 percent
strain left by cooling = -0.189 percent
rough biaxial modulus = 450 GPa
stress left by cooling = -0.85 GPa
linear stress of one-to-one film = -62.4 GPa
rough GaN bilayer thickness = 0.26 nm
area per Ga-N pair = 0.0881 nm^2
linear strain energy per Ga-N pair = 1.24 eV
thermal energy kT at growth = 0.112 eV
finite-strain correction to e = 6.9 percent
all tests passed
```
